# Linewidth enhancement factor from FM-to-IM ratios across the adiabatic-chirp corner: test program

```python
"""
Result under test: for a weakly modulated single-mode semiconductor laser,
    R(f) = 2*beta/m = alpha*sqrt(1 + (fc/f)**2).
beta  : phase-modulation index (rad); m : intensity-modulation index
alpha : linewidth enhancement factor at the operating point
fc    : adiabatic-chirp corner frequency; f : modulation frequency
The ratios come from integration of nonlinear carrier, photon and phase
equations. A linear fit of R**2 against 1/f**2 then recovers alpha and fc.
Densities are in cm^-3, lengths in cm, times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

# Rough typical parameters of a 1550 nm InGaAsP/InP quantum-well laser.
charge = constants.e
wavelength_nm = 1550.0
group_index = 3.6
group_velocity = 100 * constants.c / group_index
confinement = 0.06
differential_gain = 1.0e-15       # cm^2
transparency_density = 1.5e18
compression = 2.0e-17             # cm^3
photon_lifetime = 2.0e-12
carrier_lifetime = 1.0e-9
active_volume = 3.0e-11           # cm^3
spontaneous_fraction = 1.0e-4
alpha_uncompressed = 3.0
photon_density = 1.0e15

# Photon production per carrier by spontaneous emission into the mode.
spontaneous_coefficient = confinement * spontaneous_fraction / carrier_lifetime
gain_slope = confinement * group_velocity * differential_gain
saturation = 1 + compression * photon_density

# The steady photon equation is linear in carrier density.
carrier_density = (
    (1 / photon_lifetime + gain_slope * transparency_density / saturation)
    / (gain_slope / saturation + spontaneous_coefficient / photon_density)
)
modal_gain = gain_slope * (carrier_density - transparency_density) / saturation
spontaneous_rate = spontaneous_coefficient * carrier_density
compression_rate = compression * photon_density * modal_gain / saturation
corner_rate = compression_rate + spontaneous_rate / photon_density
alpha_true = alpha_uncompressed * saturation
corner_true_GHz = corner_rate / (2 * np.pi * 1e9)


def bias_current(lifetime):
    """Current in A that holds the chosen carrier and photon densities."""
    stimulated = modal_gain * photon_density / confinement
    return charge * active_volume * (carrier_density / lifetime + stimulated)


def modulated_laser(freq_GHz, drive_mA, lifetime=carrier_lifetime):
    """Complex m and beta, and powers of both first sidebands over carrier."""
    freq = freq_GHz * 1e9
    omega = 2 * np.pi * freq
    period = 1 / freq
    current0 = bias_current(lifetime)

    def rates(t, state):
        carriers = carrier_density * state[0]
        photons = photon_density * np.exp(state[1])
        current = current0 + drive_mA * 1e-3 * np.cos(omega * t)
        gain = (gain_slope * (carriers - transparency_density)
                / (1 + compression * photons))
        d_carriers = (current / (charge * active_volume) - carriers / lifetime
                      - gain * photons / confinement)
        d_log_photons = (gain - 1 / photon_lifetime
                         + spontaneous_coefficient * carriers / photons)
        d_phase = (0.5 * alpha_uncompressed * gain_slope
                   * (carriers - carrier_density))
        return [d_carriers / carrier_density, d_log_photons, d_phase]

    settling_periods = int(np.ceil(2.5e-9 * freq))
    start = settling_periods * period
    times = start + np.linspace(0, period, 129)
    times[-1] = start + period
    solution = solve_ivp(rates, (0, times[-1]), [1.0, 0.0, 0.0],
                         method="DOP853", t_eval=times, rtol=1e-9,
                         atol=1e-12, max_step=period / 20)
    assert solution.success
    phase = solution.y[2]
    drift = (phase[-1] - phase[0]) * np.arange(129) / 128
    phase = (phase - drift)[:-1]
    phase = phase - phase.mean()
    intensity = np.exp(solution.y[1][:-1])
    rotation = np.exp(-1j * omega * times[:-1])
    m = 2 * np.mean(intensity * rotation) / intensity.mean()
    beta = 2 * np.mean(phase * rotation)
    field = np.sqrt(intensity) * np.exp(1j * phase)
    carrier_power = abs(field.mean()) ** 2
    upper = abs(np.mean(field * rotation)) ** 2 / carrier_power
    lower = abs(np.mean(field * rotation.conj())) ** 2 / carrier_power
    return m, beta, upper, lower


def fit_ratios(freq_GHz, ratio):
    """Fit R^2 = A + B/f^2 with equal fractional errors of R."""
    u = 1 / ratio ** 2
    v = u / freq_GHz ** 2
    design = np.column_stack([u, v])
    normal = design.T @ design
    sums = design.sum(axis=0)
    coefficients = np.linalg.solve(normal, sums)
    return coefficients, normal, sums


def alpha_and_corner(coefficients):
    A, B = coefficients
    return np.sqrt(A), np.sqrt(B / A)


def fractional_errors(coefficients, normal, sigma):
    A, B = coefficients
    cov = (2 * sigma) ** 2 * np.linalg.inv(normal)
    alpha_error = 0.5 * np.sqrt(cov[0, 0]) / A
    corner_error = 0.5 * np.sqrt(cov[0, 0] / A ** 2 + cov[1, 1] / B ** 2
                                 - 2 * cov[0, 1] / (A * B))
    return alpha_error, corner_error


frequencies = np.array([0.3, 0.5, 0.8, 1.2, 2.0, 3.0, 5.0, 8.0, 12.0, 16.0])
drive_mA = 0.4
responses = [modulated_laser(f, drive_mA) for f in frequencies]
m_values = np.array([r[0] for r in responses])
beta_values = np.array([r[1] for r in responses])
upper_values = np.array([r[2] for r in responses])
lower_values = np.array([r[3] for r in responses])
clean_ratio = 2 * abs(beta_values / m_values)

# Magnitude and phase of the derived ratio against the nonlinear simulation.
predicted_complex = alpha_true * (1 - 1j * corner_true_GHz / frequencies)
formula_error = np.max(abs(2 * beta_values / m_values / predicted_complex - 1))
assert formula_error < 2e-3

# Sideband rules against the Fourier components of the simulated field.
sideband_mean = (upper_values + lower_values) / 2
sideband_ratio = np.sqrt(16 * sideband_mean / abs(m_values) ** 2 - 1)
assert np.allclose(sideband_ratio, clean_ratio, rtol=5e-3)
asymmetry = (upper_values - lower_values) / (upper_values + lower_values)
predicted_asymmetry = (2 * alpha_true * corner_true_GHz / frequencies
                       / (1 + abs(predicted_complex) ** 2))
assert np.allclose(asymmetry, predicted_asymmetry, rtol=1e-2, atol=3e-3)

# A changed carrier lifetime alters m but not the ratio at fixed densities.
normal_m, normal_beta, _, _ = modulated_laser(10.0, drive_mA)
short_m, short_beta, _, _ = modulated_laser(10.0, drive_mA, 0.2e-9)
m_change = abs(short_m / normal_m) - 1
ratio_change = abs(short_beta / short_m) / abs(normal_beta / normal_m) - 1
assert abs(m_change) > 0.05
assert abs(ratio_change) < 1e-3

# Recovery without measurement noise.
clean_coefficients, clean_normal, _ = fit_ratios(frequencies, clean_ratio)
clean_alpha, clean_corner = alpha_and_corner(clean_coefficients)
assert abs(clean_alpha / alpha_true - 1) < 3e-3
assert abs(clean_corner / corner_true_GHz - 1) < 3e-3

# Synthetic measurements, rounded as they would appear in a data table.
sigma = 0.03
random = np.random.default_rng(12)
noisy = clean_ratio * (1 + sigma * random.standard_normal(len(frequencies)))
measured_ratio = np.array([float(f"{value:.3g}") for value in noisy])
coefficients, normal, sums = fit_ratios(frequencies, measured_ratio)
alpha_fit, corner_fit = alpha_and_corner(coefficients)
alpha_rel, corner_rel = fractional_errors(coefficients, normal, sigma)
fitted_ratio = np.sqrt(coefficients[0] + coefficients[1] / frequencies ** 2)
residual = 1 - (fitted_ratio / measured_ratio) ** 2
scatter = np.sqrt(np.sum(residual ** 2) / (len(frequencies) - 2)) / 2
assert abs(alpha_fit - alpha_true) < 3 * alpha_rel * alpha_fit
assert abs(corner_fit - corner_true_GHz) < 3 * corner_rel * corner_fit
assert scatter < 2 * sigma

# Repeated measurements test the propagated errors and the estimator bias.
trials = []
for _ in range(4000):
    errors = sigma * random.standard_normal(len(frequencies))
    trial_coefficients, _, _ = fit_ratios(frequencies,
                                          clean_ratio * (1 + errors))
    trials.append(alpha_and_corner(trial_coefficients))
trials = np.array(trials)
predicted_spread = np.array(fractional_errors(clean_coefficients,
                                               clean_normal, sigma))
clean_values = np.array([clean_alpha, clean_corner])
observed_spread = trials.std(axis=0) / clean_values
bias = trials.mean(axis=0) / clean_values - 1
assert np.allclose(observed_spread, predicted_spread, rtol=0.12)
assert np.all(abs(bias) < 0.5 * predicted_spread)

# Loss of information when every frequency lies below the corner.
below = frequencies < corner_true_GHz
low_coefficients, low_normal, _ = fit_ratios(frequencies[below],
                                             clean_ratio[below])
low_alpha_rel, _ = fractional_errors(low_coefficients, low_normal, sigma)
assert low_alpha_rel > 3 * predicted_spread[0]

# Heating estimate: all extra heat remains in the optical mode volume.
heat_capacity = 1.5              # J/(cm^3 K), rough
heat_per_current = 1.0           # W/A, rough upper value
wavelength_tuning = 0.1          # nm/K, rough
frequency_tuning = (constants.c / (wavelength_nm * 1e-9) ** 2
                    * wavelength_tuning * 1e-9)
omega_values = 2 * np.pi * frequencies * 1e9
temperature = (heat_per_current * drive_mA * 1e-3
               / (1j * omega_values * heat_capacity
                  * active_volume / confinement))
thermal_phase = -2 * np.pi * frequency_tuning * temperature / (1j * omega_values)
thermal_ratio = 2 * abs((beta_values + thermal_phase) / m_values)
thermal_alpha, thermal_corner = alpha_and_corner(
    fit_ratios(frequencies, thermal_ratio)[0])
thermal_alpha_shift = thermal_alpha / clean_alpha - 1
thermal_corner_shift = thermal_corner / clean_corner - 1
assert abs(thermal_alpha_shift) < predicted_spread[0]

# Index change carried by gain compression, with a rough coupling factor.
compression_alpha = 0.5
compression_phase = (-0.5 * compression_alpha * compression_rate * m_values
                     / (1j * omega_values))
index_ratio = 2 * abs((beta_values + compression_phase) / m_values)
index_alpha, index_corner = alpha_and_corner(
    fit_ratios(frequencies, index_ratio)[0])
index_alpha_shift = index_alpha / clean_alpha - 1
index_corner_shift = index_corner / clean_corner - 1
assert abs(index_alpha_shift) < 3e-3
assert abs(index_corner_shift) > 0.05

# Larger drive: direct ratio and small-sideband reading at the lowest frequency.
large_drive_mA = 4.0
large_m, large_beta, large_upper, large_lower = modulated_laser(
    frequencies[0], large_drive_mA)
large_direct = 2 * abs(large_beta / large_m)
large_sideband = np.sqrt(8 * (large_upper + large_lower)
                         / abs(large_m) ** 2 - 1)
direct_shift = large_direct / clean_ratio[0] - 1
sideband_shift = large_sideband / large_direct - 1
assert abs(direct_shift) < 0.01
assert abs(sideband_shift) > 0.03

plateau_GHz = corner_fit / np.sqrt(1.01 ** 2 - 1)
linewidth_factor = 1 + alpha_fit ** 2
linewidth_error = 2 * alpha_fit ** 2 * alpha_rel

print(f"Wavelength = {wavelength_nm:.0f} nm; group index = {group_index:.1f}")
print(f"Confinement = {confinement:.2f}; active volume = {active_volume:.1e} cm3")
print(f"Differential gain = {differential_gain:.1e} cm2")
print(f"Transparency density = {transparency_density:.2e} cm-3")
print(f"Gain compression = {compression:.1e} cm3")
print(f"Photon lifetime = {photon_lifetime*1e12:.1f} ps")
print(f"Carrier lifetime = {carrier_lifetime*1e9:.1f} ns")
print(f"Spontaneous fraction = {spontaneous_fraction:.1e}")
print(f"Carrier density = {carrier_density:.4e} cm-3")
print(f"Photon density = {photon_density:.2e} cm-3")
print(f"Bias current = {bias_current(carrier_lifetime)*1e3:.2f} mA")
print(f"Drive amplitude = {drive_mA:.1f} mA")
print(f"Uncompressed alpha = {alpha_uncompressed:.3f}")
print(f"Operating alpha = {alpha_true:.4f}")
print(f"Compression part of corner = {compression_rate/(2e9*np.pi):.4f} GHz")
print(f"Spontaneous part = {spontaneous_rate/photon_density/(2e6*np.pi):.3f} MHz")
print(f"True corner = {corner_true_GHz:.4f} GHz")
print(f"Largest complex-formula error = {100*formula_error:.4f} %")
print("f/GHz   m/%    R_clean  R_measured  R_fit  asymmetry")
for f, m, clean, measured, fitted, skew in zip(
        frequencies, abs(m_values), clean_ratio, measured_ratio,
        fitted_ratio, asymmetry):
    print(f"{f:5.1f} {100*m:7.3f} {clean:9.4f} {measured:9.3f}"
          f" {fitted:9.4f} {skew:9.4f}")
print(f"Assumed fractional error of R = {100*sigma:.1f} %")
print(f"Sum u2 = {normal[0,0]:.8f}; sum uv = {normal[0,1]:.8f} GHz-2")
print(f"Sum v2 = {normal[1,1]:.8f} GHz-4")
print(f"Sum u = {sums[0]:.8f}; sum v = {sums[1]:.8f} GHz-2")
print(f"A = {coefficients[0]:.5f}; B = {coefficients[1]:.5f} GHz2")
print(f"Fitted alpha = {alpha_fit:.4f} +/- {alpha_fit*alpha_rel:.4f}")
print(f"Fitted corner = {corner_fit:.4f} +/- {corner_fit*corner_rel:.4f} GHz")
print(f"Residual scatter in R = {100*scatter:.2f} %")
print(f"Average of all measured R = {measured_ratio.mean():.3f}")
print(f"Plateau within 1% above {plateau_GHz:.2f} GHz")
print(f"1 + alpha^2 = {linewidth_factor:.3f} +/- {linewidth_error:.3f}")
print(f"Predicted alpha, corner spreads = {100*predicted_spread[0]:.2f},"
      f" {100*predicted_spread[1]:.2f} %")
print(f"Repeated-trial spreads = {100*observed_spread[0]:.2f},"
      f" {100*observed_spread[1]:.2f} %")
print(f"Repeated-trial biases = {100*bias[0]:.2f}, {100*bias[1]:.2f} %")
print(f"Alpha error from {below.sum()} points below corner"
      f" = {100*low_alpha_rel:.1f} %")
print(f"Lifetime 1.0 to 0.2 ns at 10 GHz: m {100*m_change:.2f} %,"
      f" R {100*ratio_change:.4f} %")
print(f"Heat inputs: {heat_capacity:.1f} J/(cm3 K), {heat_per_current:.1f} W/A,"
      f" {wavelength_tuning:.1f} nm/K")
print(f"Heating shifts alpha {100*thermal_alpha_shift:.2f} %,"
      f" corner {100*thermal_corner_shift:.2f} %")
print(f"Compression-index factor = {compression_alpha:.1f}")
print(f"Its index shifts alpha {100*index_alpha_shift:.3f} %,"
      f" corner {100*index_corner_shift:.2f} %")
print(f"At {large_drive_mA:.1f} mA, {frequencies[0]:.1f} GHz:"
      f" m = {abs(large_m):.4f}, beta = {abs(large_beta):.4f} rad")
print(f"Direct R shift = {100*direct_shift:.3f} %;"
      f" sideband-rule error = {100*sideband_shift:.2f} %")
print("PASS")
```

Output:

```
Wavelength = 1550 nm; group index = 3.6
Confinement = 0.06; active volume = 3.0e-11 cm3
Differential gain = 1.0e-15 cm2
Transparency density = 1.50e+18 cm-3
Gain compression = 2.0e-17 cm3
Photon lifetime = 2.0 ps
Carrier lifetime = 1.0 ns
Spontaneous fraction = 1.0e-04
Carrier density = 2.5207e+18 cm-3
Photon density = 1.00e+15 cm-3
Bias current = 52.17 mA
Drive amplitude = 0.4 mA
Uncompressed alpha = 3.000
Operating alpha = 3.0600
Compression part of corner = 1.5603 GHz
Spontaneous part = 2.407 MHz
True corner = 1.5627 GHz
Largest complex-formula error = 0.0068 %
f/GHz   m/%    R_clean  R_measured  R_fit  asymmetry
  0.3   0.997   16.2304    16.200   16.6134    0.1206
  0.5   0.999   10.0413    10.400   10.2580    0.1879
  0.8   1.002    6.7150     6.860    6.8329    0.2594
  1.2   1.010    5.0242     5.130    5.0834    0.3037
  2.0   1.034    3.8833     4.070    3.8945    0.2974
  3.0   1.086    3.4503     3.330    3.4397    0.2471
  5.0   1.289    3.2061     3.150    3.1818    0.1694
  8.0   2.224    3.1179     2.990    3.0885    0.1114
 12.0   1.904    3.0859     3.080    3.0545    0.0757
 16.0   0.646    3.0745     3.170    3.0426    0.0572
Assumed fractional error of R = 3.0 %
Sum u2 = 0.05745580; sum uv = 0.00474380 GHz-2
Sum v2 = 0.00530706 GHz-4
Sum u = 0.64041696; sum v = 0.17092225 GHz-2
A = 9.16341; B = 24.01571 GHz2
Fitted alpha = 3.0271 +/- 0.0430
Fitted corner = 1.6189 +/- 0.0415 GHz
Residual scatter in R = 2.89 %
Average of all measured R = 5.838
Plateau within 1% above 11.42 GHz
1 + alpha^2 = 10.163 +/- 0.260
Predicted alpha, corner spreads = 1.41, 2.59 %
Repeated-trial spreads = 1.44, 2.65 %
Repeated-trial biases = -0.26, 0.10 %
Alpha error from 4 points below corner = 9.8 %
Lifetime 1.0 to 0.2 ns at 10 GHz: m -17.46 %, R -0.0033 %
Heat inputs: 1.5 J/(cm3 K), 1.0 W/A, 0.1 nm/K
Heating shifts alpha -0.15 %, corner 3.34 %
Compression-index factor = 0.5
Its index shifts alpha -0.000 %, corner -16.31 %
At 4.0 mA, 0.3 GHz: m = 0.0997, beta = 0.8092 rad
Direct R shift = 0.010 %; sideband-rule error = 9.26 %
PASS
```
